# Two kinds of carriers in a magnetic field: notes in the margin

A conductor holds $n$ electrons and $p$ holes per volume, with positive mobilities $\mu_e$ and $\mu_h$; $e>0$ is the elementary charge. The field is $\mathbf B=(0,0,B)$. Current flows along $x$ in a long bar, so that $J_y=J_z=0$. The Hall coefficient is $R_H=E_y/(J_xB)$, the resistivity is $\rho=E_x/J_x$, and $\Delta\rho=\rho(B)-\rho_0$ with $\rho_0=\rho(0)$. The statements under comment are

$$R_H=\frac{p\mu_h^2-n\mu_e^2+(p-n)\mu_e^2\mu_h^2B^2}{e\left[(n\mu_e+p\mu_h)^2+(p-n)^2\mu_e^2\mu_h^2B^2\right]},\tag{1}$$

$$\frac{\Delta\rho}{\rho_0}=\frac{np\,\mu_e\mu_h(\mu_e+\mu_h)^2B^2}{(n\mu_e+p\mu_h)^2+(p-n)^2\mu_e^2\mu_h^2B^2}.\tag{2}$$

The premises are a steady state, uniform densities and temperature, isotropic parabolic bands, one energy-independent relaxation time for each kind of carrier, and no Landau quantisation.

## 1. "Each carrier obeys the drift equation"

**Problem.** Carriers of charge $q=\pm e$ and mass $m>0$ have the distribution $f(\mathbf k)$, which obeys

$$\frac1\hbar\,\mathbf F\cdot\nabla_{\mathbf k}f=-\frac{f-f_0}{\tau},\qquad \mathbf F=q(\mathbf E+\mathbf v\times\mathbf B),\qquad \mathbf v=\frac{\hbar\mathbf k}{m}.$$

The equilibrium function $f_0$ is even in $\mathbf k$ and has the same density as $f$. Find the equation for the mean velocity $\mathbf u$ without expanding in $B$.

**Solution.** Multiply by $v_i$ and integrate over $\mathbf k$. Let $f$ fall off fast enough at large $k$ for the boundary terms to vanish. Integration by parts on the left gives

$$\frac1\hbar\int v_iF_j\,\partial_jf\,d^3k=-\frac1\hbar\int f\,\big(F_j\,\partial_jv_i+v_i\,\partial_jF_j\big)\,d^3k .$$

Here $\partial_jv_i=\hbar\delta_{ij}/m$. The second term is zero: the $j$-th component of $\mathbf v\times\mathbf B$ does not contain $k_j$, so $\partial_jF_j=0$. On the right, $f_0$ is even and contributes no mean velocity. Division by the density leaves $\langle F_i\rangle/m=u_i/\tau$. Since $\mathbf F$ is linear in $\mathbf v$, its average contains $\mathbf u$ alone:

$$\mathbf u=\frac{q\tau}{m}\,(\mathbf E+\mathbf u\times\mathbf B),\qquad \mu=\frac{e\tau}{m}.$$

No power of $B$ has been dropped. The constancy of $\tau$ was used when it was taken out of the integral on the right. With a $\tau$ that depends on energy, that integral is no longer $\mathbf u/\tau$, and this derivation of (1) and (2) does not apply.

## 2. "The conductivities add"

**Problem.** Write the currents of holes and electrons in the $xy$ plane as complex numbers and find the total conductivity. Show that one kind of carrier alone has no magnetoresistance.

**Solution.** For a vector in the plane put $\hat A=A_x+iA_y$. Since $\mathbf A\times\mathbf B=(A_yB,\,-A_xB,\,0)$, the cross product becomes $-iB\hat A$. The drift equations are then

$$\hat u_h=\mu_h(\hat E-iB\hat u_h),\qquad \hat u_e=-\mu_e(\hat E-iB\hat u_e).$$

Let $\beta_e=\mu_eB$, $\beta_h=\mu_hB$, $a=en\mu_e$ and $b=ep\mu_h$. With $\hat J_h=ep\hat u_h$ and $\hat J_e=-en\hat u_e$,

$$\hat J_h=\frac{b\,\hat E}{1+i\beta_h},\qquad \hat J_e=\frac{a\,\hat E}{1-i\beta_e},\qquad \hat J=\left(\frac{a}{1-i\beta_e}+\frac{b}{1+i\beta_h}\right)\hat E .$$

The conductivities add because both kinds of carriers feel the same $\hat E$. The signs in the denominators differ because the two kinds circle in opposite senses.

For holes alone, $\hat E=(1+i\beta_h)\hat J/b$. With $J_y=0$ this gives $E_x=J_x/b$ at every field and $E_y=\beta_hJ_x/b$, so $\Delta\rho=0$ and $R_H=1/(ep)$. For electrons alone the same steps give $\Delta\rho=0$ and $R_H=-1/(en)$. The Hall field of a single kind balances the magnetic force on its mean velocity. With two kinds, one field $E_y$ has to serve two mean velocities.

## 3. "Inverting the tensor gives the Hall coefficient"

**Problem.** Derive (1).

**Solution.** The inverse of a complex number replaces the inverse of a matrix:

$$\frac{\hat E}{\hat J}=\frac{(1-i\beta_e)(1+i\beta_h)}{D},\qquad D=a+b+i(a\beta_h-b\beta_e).$$

The numerator is $1+\beta_e\beta_h+i(\beta_h-\beta_e)$. Because $\hat J=J_x$ is real, $E_y/J_x$ is the imaginary part of this ratio. Multiply numerator and denominator by $D^*$. The imaginary part of the new numerator is

$$(\beta_h-\beta_e)(a+b)-(1+\beta_e\beta_h)(a\beta_h-b\beta_e)
= b\beta_h-a\beta_e+\beta_e\beta_h(b\beta_e-a\beta_h).$$

The terms $a\beta_h$ and $b\beta_e$ have cancelled. Now insert the abbreviations:

$$b\beta_h-a\beta_e=eB(p\mu_h^2-n\mu_e^2),\qquad b\beta_e-a\beta_h=eB\mu_e\mu_h(p-n),$$

$$|D|^2=e^2\left[(n\mu_e+p\mu_h)^2+(p-n)^2\mu_e^2\mu_h^2B^2\right].$$

Division by $B|D|^2$ gives (1).

## 4. "The magnetoresistance follows likewise"

**Problem.** The condition $J_y=0$ does not stop the electrons and holes separately. Find the transverse hole current, derive (2) from it, and state what it demands of the side faces.

**Solution.** Insert $\hat E$ from note 3 into $\hat J_h$:

$$\hat J_h=\frac{b(1-i\beta_e)}{D}\,J_x .$$

Let $w=-J_{h,y}/J_x$. The imaginary part of $(1-i\beta_e)D^*$ is $-(a\beta_h-b\beta_e)-\beta_e(a+b)=-a(\beta_e+\beta_h)$, hence

$$w=\frac{ab(\beta_e+\beta_h)}{|D|^2}.\tag{3}$$

To get the resistivity, return to the drift equations in the form $\hat J_h=b\hat E-i\beta_h\hat J_h$ and $\hat J_e=a\hat E+i\beta_e\hat J_e$. The real part of their sum is

$$J_x=(a+b)E_x+\beta_hJ_{h,y}-\beta_eJ_{e,y}.$$

Since $J_{e,y}=-J_{h,y}$, the last two terms are $(\beta_e+\beta_h)J_{h,y}=-(\beta_e+\beta_h)wJ_x$. With $\rho_0=1/(a+b)$,

$$\frac{\Delta\rho}{\rho_0}=(\beta_e+\beta_h)\,w=\frac{ab(\beta_e+\beta_h)^2}{|D|^2},$$

which is (2). The square has a plain origin. One factor $\beta_e+\beta_h$ measures how strongly the field drives the transverse flow, the other how strongly that flow acts back on the current along $x$. The result cannot be negative.

Now the faces. For $J_x>0$ and $B>0$ the holes move toward $-y$. The electron particle flux is $-J_{e,y}/e=J_{h,y}/e$, equal to that of the holes in size and direction. Electron–hole pairs thus cross the bar. Faces at which pairs neither form nor recombine would require this flux to vanish there, which contradicts a uniform flux $w\ne0$. Uniform densities therefore require pairs to form at the $+y$ face and to recombine at the $-y$ face, each at the rate $wJ_x/e$ per area. Formulas (1) and (2) contain this boundary condition.

## 5. "In weak and strong fields one finds"

**Problem.** For $p\ne n$, write (1) and (2) so that both limits can be read off. Find where $R_H$ vanishes. Then treat $n=p$.

**Solution.** Divide numerators and denominators by $(n\mu_e+p\mu_h)^2$ and define

$$B_s=\frac{n\mu_e+p\mu_h}{|p-n|\,\mu_e\mu_h},\qquad x=\frac{B}{B_s}.$$

Then

$$R_H=\frac{R_0+R_\infty x^2}{1+x^2},\qquad \frac{\Delta\rho}{\rho_0}=S\,\frac{x^2}{1+x^2},\tag{4}$$

$$R_0=\frac{p\mu_h^2-n\mu_e^2}{e(n\mu_e+p\mu_h)^2},\qquad R_\infty=\frac1{e(p-n)},\qquad S=\frac{np(\mu_e+\mu_h)^2}{(p-n)^2\mu_e\mu_h}.$$

One field $B_s$ governs both quantities. At $B=B_s$ the Hall coefficient is midway between its limits and the magnetoresistance has half its final value $S$.

*The weak-field zero.* $R_0=0$ at $p=n(\mu_e/\mu_h)^2$. If $\mu_e\ne\mu_h$, then $p\neq n$ there, and (4) leaves $R_H=R_\infty x^2/(1+x^2)$. The zero thus belongs to the limit $B\to0$; at finite field $R_H$ has the sign of $p-n$.

*The zero at finite field.* $R_H$ changes sign at

$$B_0=B_s\sqrt{-R_0/R_\infty}=\frac1{\mu_e\mu_h}\sqrt{\frac{n\mu_e^2-p\mu_h^2}{p-n}} .\tag{5}$$

This needs $R_0$ and $R_\infty$ of opposite sign. For $\mu_e>\mu_h$ that means $n<p<n(\mu_e/\mu_h)^2$: the mobile electrons decide the sign in weak fields, the more numerous holes in strong ones.

*Equal densities.* Set $p=n$ in (1) and (2) before any limit in $B$:

$$R_H=\frac{\mu_h-\mu_e}{en(\mu_e+\mu_h)},\qquad \frac{\Delta\rho}{\rho_0}=\mu_e\mu_hB^2 .\tag{6}$$

The Hall coefficient is independent of field and the magnetoresistance does not saturate. The limits $p\to n$ and $B\to\infty$ do not commute, because $B_s$ grows without bound as $p\to n$.

*A trap in weak fields.* For small $B$, (2) becomes $\Delta\rho/\rho_0=(\mu_e+\mu_h)^2B^2\,ab/(a+b)^2$. At fixed mobilities this is largest for $a=b$, that is for equal conductivities $n\mu_e=p\mu_h$. Equal densities give the largest effect in the limit of strong fields, where they remove saturation, but for $\mu_e\neq\mu_h$ not in weak ones.

## 6. "In bismuth the two densities are equal"

**Problem.** Bismuth has the A7 structure, with two atoms in the primitive cell and six in the hexagonal cell. Let each band hold two electrons per primitive cell, spin included. Show that $n=p$ in the pure neutral crystal. Then relate $p-n$ to the atomic fraction of acceptors, each of which removes one electron from the bands and leaves the number of band states unchanged.

**Solution.** Two atoms of atomic number $Z$ bring $2Z$ electrons per primitive cell. The $Z$ lowest bands have room for just that number. Count occupied states above these bands as electrons and empty states within them as holes. Every electron above then leaves one empty state below, so $n=p$, whatever the temperature and the overlap of the bands in energy.

With $N_A$ acceptors per volume, $N_A$ electrons are missing from the bands, and $p-n=N_A$.

The hexagonal cell has the volume $\tfrac{\sqrt3}{2}a_h^2c_h$, so the atomic density is

$$N_{at}=\frac{6}{\tfrac{\sqrt3}{2}a_h^2c_h}=\frac{4\sqrt3}{a_h^2c_h}.$$

The compiled low-temperature lattice constants are $a_h=$ 4.533 Å and $c_h=$ 11.796 Å (Cucka–Barrett, listed by Arnaud 2016). They give $N_{at}=$ 2.86 × 10²² cm⁻³. The acceptor fraction is $(p-n)/N_{at}$.

## 7. "At 77 K the effect is large"

**Problem.** Two bismuth bars for a contact-metal test are held at 77 K. Both are represented by the isotropic two-carrier model with these assumed parameters:

- mobilities $\mu_e=$ 20 m²/(V s) and $\mu_h=$ 5 m²/(V s) in both bars;
- pure bar: $n=p=$ 3.5 × 10¹⁷ cm⁻³;
- doped bar: $n=$ 3 × 10¹⁷ cm⁻³ and $p=$ 4 × 10¹⁷ cm⁻³;
- mass of both kinds of carriers: 0.05 times the free-electron mass.

Find the acceptor fraction, the Hall coefficients and the magnetoresistances at 0.1, 0.5 and 1 T. Check whether a field can be strong and still semiclassical.

**Solution.** *The field range.* Two ratios are at work. The first, $\mu B=\omega_c\tau$ with $\omega_c=eB/m$, says whether a carrier completes much of a turn between collisions. The second, $\hbar\omega_c/k_BT$, compares the Landau spacing with the thermal energy; the semiclassical premise is taken here as $\hbar\omega_c<k_BT$. At 1 T the model has $\mu_eB=$ 20.0 and $\mu_hB=$ 5.00, while $\hbar\omega_c/k_BT=$ 0.349. The field is strong for both kinds of carriers and meets the criterion.

*The doped bar.* Note 6 gives an acceptor fraction of 3.50 × 10⁻⁶. From the definitions in note 5,

- $B_s=$ 0.800 T and $S=$ 75.0;
- $R_0=$ −10.7 cm³/C and $R_\infty=$ 62.4 cm³/C.

The two Hall limits have opposite signs, and (5) puts the reversal at $B_0=$ 0.332 T.

*The pure bar.* Equation (6) gives $R_H=$ −10.7 cm³/C at every field and $\Delta\rho/\rho_0=\mu_e\mu_hB^2$.

| $B$ (T) | $R_H$, doped (cm³/C) | $\Delta\rho/\rho_0$, doped | $\Delta\rho/\rho_0$, pure |
|---|---|---|---|
| 0.1 | −9.60 | 1.15 | 1.00 |
| 0.5 | 9.82 | 21.1 | 25.0 |
| 1 | 33.9 | 45.7 | 100 |

Three readings follow for the model.

First, the weak-field Hall coefficients of the two bars agree to better than 1 %. A weak-field Hall measurement of that accuracy would not tell them apart, whereas at 1 T they differ in sign.

Second, at 0.1 T the doped bar has the larger magnetoresistance. This is the trap of note 5: its hole conductivity lies closer to its electron conductivity than in the pure bar. At 1 T the order is reversed, because the doped bar is approaching saturation.

Third, (3) with $n=p$ gives $w=\mu_e\mu_hB/(\mu_e+\mu_h)$, which is 4.00 for the pure bar at 1 T. The hole current across the bar exceeds the total current along it, although $J_y=0$. The large magnetoresistance of the pure bar thus rests on side faces that create and recombine pairs at the rate found in note 4.